# Brown–Ravenhall Hydrogenic States in Momentum Space near Critical Charge: verification in Python

```python
"""Brown-Ravenhall hydrogenic equation, j = 1/2, in momentum space.

Result under test: with free positive-energy projectors the reduced equation is
  E(p) a(p) - (g/pi) Int [A A' Q_l(z) + B B' Q_(1-l)(z)] a(p') dp' = eps a(p),
z = (p^2+p'^2)/(2 p p'), E = sqrt(1+p^2), A^2 = (E+1)/2E, B^2 = (E-1)/2E.
It is bounded below up to g_c = 2/(pi/2+2/pi). A cutoff P in momentum gives
an energy error P^(-2s) below g_c and 1/ln P at g_c.
Units: hbar = m = c = 1; g = Z*alpha; u = ln p; h = grid step in u.
Unknown on the grid: c(u) = sqrt(p E) a(p), normalized by Int c^2/E du = 1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh, toeplitz
from scipy.optimize import brentq
from scipy.special import zeta
from pyscf import gto

pi = np.pi
alpha = constants.fine_structure
mc2_kev = constants.m_e * constants.c**2 / constants.e / 1000
g_crit = 2 / (pi / 2 + 2 / pi)
lande = (pi**2 / 2, 2.0)
end_coeff = zeta(3) / (4 * pi**2)


def legendre_q(l, u):
    """Q_l(cosh u) for u > 0 and l = 0 or 1."""
    q0 = 2 * np.arctanh(np.exp(-u))
    return q0 if l == 0 else np.cosh(u) * q0 - 1


def transform(l, s):
    """Closed form of the integral of exp(s u) Q_l(cosh u) over all u."""
    if l == 0:
        return pi * np.tan(pi * s / 2) / s
    return pi * s / np.tan(pi * s / 2) / (1 - s**2)


def weights(l, n, h, corrected=True):
    """Toeplitz matrix of the Lande-subtracted quadrature."""
    row = np.zeros(n)
    row[1:] = h * legendre_q(l, h * np.arange(1, n))
    far = h * np.arange(1, int(40 / h) + 1)
    row[0] = lande[l] - 2 * h * legendre_q(l, far).sum()
    if corrected:
        row[0] -= 2 * end_coeff * h
        row[1] += end_coeff * h
    return toeplitz(row)


def spinor_factors(p):
    energy = np.hypot(1, p)
    upper = np.sqrt((energy + 1) / (2 * energy))
    lower = p / np.sqrt(2 * energy * (energy + 1))
    return energy, upper, lower


def build(g, h, umax, umin=-12.0, l=0, corrected=True):
    n = int(round((umax - umin) / h)) + 1
    u = umax - h * np.arange(n)[::-1]
    p = np.exp(u)
    energy, upper, lower = spinor_factors(p)
    fa = np.sqrt(p / energy) * upper
    fb = np.sqrt(p / energy) * lower
    m = np.eye(n) - g / pi * (
        np.outer(fa, fa) * weights(l, n, h, corrected)
        + np.outer(fb, fb) * weights(1 - l, n, h, corrected))
    return u, energy, fa, fb, m


def solve(g, h, umax, umin=-12.0, l=0, corrected=True, states=1):
    """Lowest energies, and the ground vector c on the grid."""
    u, energy, fa, fb, m = build(g, h, umax, umin, l, corrected)
    n = len(u)
    mu, v = eigh(np.diag(1 / energy), m, subset_by_index=[n - states, n - 1])
    c = v[:, -1] / np.sqrt(mu[-1] * h)
    return 1 / mu[::-1], u, c, fa, fb


def ground(g, h, umax, **options):
    return solve(g, h, umax, **options)[0][0]


def tail_exponent(g):
    def condition(s):
        return g / (2 * pi) * (transform(0, s) + transform(1, s)) - 1
    return brentq(condition, 1e-6, 1 - 1e-9, xtol=1e-13)


# Kernels from explicit Dirac projectors and integration over directions
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
zero2, one2 = np.zeros((2, 2)), np.eye(2)
dirac_alpha = np.array([np.block([[zero2, s], [s, zero2]]) for s in sigma])
dirac_beta = np.diag([1, 1, -1, -1])


def projected_spinor(p, direction, l):
    seed = np.array([1, 0], complex)
    if l == 1:
        seed = np.tensordot(direction, sigma, 1) @ seed
    hamiltonian = p * np.tensordot(direction, dirac_alpha, 1) + dirac_beta
    projector = (np.eye(4) + hamiltonian / np.hypot(1, p)) / 2
    w = projector @ np.concatenate([seed, np.zeros(2)])
    return w / np.linalg.norm(w)


p1, p2 = 0.7, 1.9
_, a1, b1 = spinor_factors(p1)
_, a2, b2 = spinor_factors(p2)
nodes, node_w = np.polynomial.legendre.leggauss(50)
kernel_dev = 0.0
for l in (0, 1):
    left = projected_spinor(p1, np.array([0, 0, 1.0]), l)
    total = 0
    for x, wx in zip(nodes, node_w):
        for phi in 2 * pi * np.arange(8) / 8:
            r = np.sqrt(1 - x * x)
            d = np.array([r * np.cos(phi), r * np.sin(phi), x])
            overlap = np.vdot(left, projected_spinor(p2, d, l))
            total += wx * pi / 4 * overlap / (p1**2 + p2**2 - 2*p1*p2*x)
    du = np.log(p2 / p1)
    formula = 2 * pi / (p1 * p2) * (a1 * a2 * legendre_q(l, du)
                                    + b1 * b2 * legendre_q(1 - l, du))
    kernel_dev = max(kernel_dev, abs(total - formula))
assert kernel_dev < 1e-10

# Transforms, including the two Lande constants, by quadrature
transform_dev = 0.0
for l in (0, 1):
    for s in (0.0, 0.3, 0.5):
        def integrand(u):
            return 2 * np.cosh(s * u) * legendre_q(l, u)
        value = (quad(integrand, 0, 1, epsabs=1e-11)[0]
                 + quad(integrand, 1, 12, epsabs=1e-11)[0]
                 + quad(integrand, 12, 34, epsabs=1e-11)[0])
        target = lande[l] if s == 0 else transform(l, s)
        transform_dev = max(transform_dev, abs(value - target))
# the neglected tail beyond u = 34 at s = 0.5 is about 2e-7
assert transform_dev < 1e-6

# Mass correction of the potential stays within its Schur bound
u_grid = np.arange(-12, 12.1, 0.2)
p_grid = np.exp(u_grid)
_, up_f, low_f = spinor_factors(p_grid)
root_pp = np.sqrt(np.outer(p_grid, p_grid))
difference = g_crit / pi * root_pp * (
    (np.outer(up_f, up_f) - 0.5) * weights(0, len(u_grid), 0.2)
    + (np.outer(low_f, low_f) - 0.5) * weights(1, len(u_grid), 0.2))
mass_norm = np.linalg.norm(difference, 2)
mass_bound = 8 * g_crit / 3
assert mass_norm < mass_bound

# Nonrelativistic limit
g_small = 0.01
nonrel_ratio = (1 - ground(g_small, 0.1, 12, umin=-17.0)) / (g_small**2 / 2)
assert abs(nonrel_ratio - 1) < 1e-4

# Discretization error at Z = 80
g80 = 80 * alpha
ref, u, c, fa, fb = solve(g80, 0.05, 25)
e_ref = ref[0]
steps = (0.4, 0.2, 0.1)
err_plain = [ground(g80, h, 25, corrected=False) - e_ref for h in steps]
err_corr = [ground(g80, h, 25) - e_ref for h in steps]
slope_sq = np.gradient(fa * c, 0.05)**2 + np.gradient(fb * c, 0.05)**2
predicted_shift = -g80 / pi * end_coeff * 0.1**3 * slope_sq.sum() * 0.05
order_plain = np.log2(err_plain[1] / err_plain[2])
order_corr = np.log2(abs(err_corr[1] / err_corr[2]))
assert abs(err_plain[2] / predicted_shift - 1) < 0.03
assert abs(order_plain - 3) < 0.2
assert order_corr > 4.3

# Independent coordinate-space calculation with Gaussian s functions, Z = 50
z_test = 50
exponents = 30.0 * 2.0**np.arange(26)
mol = gto.M(atom='H 0 0 0', spin=1, verbose=0,
            basis={'H': [[0, [float(x), 1.0]] for x in exponents]})
light = 1 / alpha
t, vec = eigh(mol.intor('int1e_kin'), mol.intor('int1e_ovlp'))
v_mat = z_test * vec.T @ mol.intor('int1e_nuc') @ vec
w_mat = z_test * vec.T @ mol.intor('int1e_pnucp') @ vec
e_free = light**2 * np.sqrt(1 + 2 * t / light**2)
f_up = np.sqrt((e_free + light**2) / (2 * e_free))
f_low = f_up * light / (e_free + light**2)
h_gauss = (np.diag(e_free) + np.outer(f_up, f_up) * v_mat
           + np.outer(f_low, f_low) * w_mat)
e_gauss = np.linalg.eigvalsh(h_gauss)[0] / light**2
e_mom = ground(z_test * alpha, 0.1, 25)
assert abs(e_gauss - e_mom) < 2e-5

# Ground states for several charges and cutoff errors
table = []
for z in (50, 80, 110, 120, 124):
    g = z * alpha
    s = tail_exponent(g)
    long_box = max(25, int(np.ceil(10 / s)))
    e0 = ground(g, 0.2, long_box)
    cut10 = ground(g, 0.2, 10) - e0
    cut20 = ground(g, 0.2, 20) - e0
    dirac = np.sqrt(1 - g * g)
    assert e0 < dirac and cut10 > 0
    table.append((z, g, s, long_box, e0, dirac, cut10, cut20))
z120 = table[3]
step_change = ground(z120[1], 0.1, z120[3]) - z120[4]
assert abs(step_change) < 3e-6

# Excited states at Z = 80
e_s = solve(g80, 0.1, 25, states=2)[0]
e_p = ground(g80, 0.1, 25, l=1)
dirac_n2 = np.sqrt((1 + np.sqrt(1 - g80**2)) / 2)
assert e_s[1] < dirac_n2 and e_p < dirac_n2

# Cutoff exponent just below the critical coupling
g_near = 0.99 * g_crit
s_near = tail_exponent(g_near)
near = [ground(g_near, 0.2, box) for box in (40, 50, 60)]
s_measured = np.log((near[0] - near[1]) / (near[1] - near[2])) / 20
assert abs(s_measured - s_near) < 2e-4

# Logarithmic convergence at the critical coupling
boxes = (40, 80, 120, 160)
crit = [ground(g_crit, 0.2, box) for box in boxes]
ratio = (crit[0] - crit[1]) / (crit[1] - crit[2])
first_length = 80 / (ratio - 1)
delta = first_length - 40
c_log = (crit[0] - crit[1]) * first_length * (first_length + 40) / 40
e_inf = crit[0] - c_log / first_length
forecast = e_inf + c_log / (160 + delta)
assert abs(forecast - crit[3]) < 1e-5

kappa = g_crit / 2 * (pi**3 / 24 + 2 / pi - pi / 6)
_, u, c, _, _ = solve(g_crit, 0.2, 80)
middle = (u > 30) & (u < 60)
slope = np.polyfit(u[middle], c[middle], 1)[0]
flux = -kappa * slope**2
de_dl = (ground(g_crit, 0.2, 81) - ground(g_crit, 0.2, 79)) / 2
assert abs(de_dl / flux - 1) < 2e-3

# Collapse above the critical coupling: energy proportional to the cutoff
collapse = []
for box in (20, 21):
    _, energy, _, _, m = build(1.2 * g_crit, 0.2, box)
    root_e = np.sqrt(energy)
    full = root_e[:, None] * m * root_e[None, :]
    collapse.append(eigh(full, eigvals_only=True, subset_by_index=[0, 0])[0])
growth = collapse[1] / collapse[0]
assert collapse[0] < 0 and abs(growth / np.e - 1) < 1e-3

print(f"fine-structure constant = {alpha:.9f}")
print(f"electron rest energy = {mc2_kev:.4f} keV")
print(f"critical coupling g_c = {g_crit:.6f}; Z_c = {g_crit/alpha:.3f}")
print(f"largest kernel deviation (projectors) = {kernel_dev:.1e}")
print(f"largest transform deviation = {transform_dev:.1e}")
print(f"mass-correction norm = {mass_norm:.4f} mc2, bound {mass_bound:.4f}")
print(f"binding/(g^2/2) at g = {g_small}: {nonrel_ratio:.7f}")
print(f"endpoint coefficient zeta(3)/(4 pi^2) = {end_coeff:.6f}")
print(f"Z=80 reference energy (h=0.05) = {e_ref:.9f} mc2")
for h, e1, e2 in zip(steps, err_plain, err_corr):
    print(f"h={h}: Lande error {e1:.3e}, corrected {e2:.3e} mc2")
print(f"predicted Lande shift at h=0.1 = {predicted_shift:.3e} mc2")
print(f"observed orders = {order_plain:.2f} (Lande), {order_corr:.2f} (corr.)")
print(f"Z=50 momentum grid = {e_mom:.8f} mc2")
print(f"Z=50 Gaussian basis = {e_gauss:.8f} mc2")
for z, g, s, box, e0, dirac, cut10, cut20 in table:
    print(f"Z={z}: g={g:.6f}, s={s:.5f}, reference ln p_max={box}")
    print(f"  energy {e0:.6f}, Dirac {dirac:.6f} mc2")
    print(f"  cutoff error ln p=10: {cut10:.2e}, 20: {cut20:.2e} mc2")
print(f"Z=120 change from h=0.2 to 0.1 = {step_change:.1e} mc2")
print(f"Z=80 2s = {e_s[1]:.7f}, 2p1/2 = {e_p:.7f} mc2")
print(f"Z=80 Dirac n=2, j=1/2 = {dirac_n2:.7f} mc2")
print(f"g=0.99 g_c: s root {s_near:.6f}, from cutoffs {s_measured:.6f}")
for box, e in zip(boxes, crit):
    print(f"g=g_c, ln p_max={box}: energy {e:.7f} mc2")
print(f"fit to first three: C={c_log:.5f} mc2, delta={delta:.4f}")
print(f"forecast for ln p_max=160 = {forecast:.7f} mc2")
print(f"critical energy, extrapolated = {e_inf:.5f} mc2")
print(f"critical binding energy = {(1-e_inf)*mc2_kev:.1f} keV")
print(f"kappa = {kappa:.6f}; slope dc/du = {slope:.6f} (mc2)^(1/2)")
print(f"dE/dln p_max: energies {de_dl:.5e}, flux {flux:.5e} mc2")
print(f"g=1.2 g_c: lowest energy at ln p_max=20: {collapse[0]:.4e} mc2")
print(f"g=1.2 g_c: lowest energy at ln p_max=21: {collapse[1]:.4e} mc2")
print(f"growth factor = {growth:.6f}; e = {np.e:.6f}")
print("success")
```

It prints:

```
fine-structure constant = 0.007297353
electron rest energy = 510.9990 keV
critical coupling g_c = 0.906037; Z_c = 124.160
largest kernel deviation (projectors) = 5.3e-15
largest transform deviation = 1.7e-07
mass-correction norm = 0.5199 mc2, bound 2.4161
binding/(g^2/2) at g = 0.01: 1.0000258
endpoint coefficient zeta(3)/(4 pi^2) = 0.030448
Z=80 reference energy (h=0.05) = 0.803691613 mc2
h=0.4: Lande error -1.367e-04, corrected -4.923e-06 mc2
h=0.2: Lande error -1.699e-05, corrected -1.558e-07 mc2
h=0.1: Lande error -2.122e-06, corrected -4.737e-09 mc2
predicted Lande shift at h=0.1 = -2.117e-06 mc2
observed orders = 3.00 (Lande), 5.04 (corr.)
Z=50 momentum grid = 0.93017093 mc2
Z=50 Gaussian basis = 0.93017098 mc2
Z=50: g=0.364868, s=0.84437, reference ln p_max=25
  energy 0.930171, Dirac 0.931059 mc2
  cutoff error ln p=10: 2.28e-10, 20: 4.44e-16 mc2
Z=80: g=0.583788, s=0.68869, reference ln p_max=25
  energy 0.803691, Dirac 0.811906 mc2
  cutoff error ln p=10: 7.14e-08, 20: 7.37e-14 mc2
Z=110: g=0.802709, s=0.41238, reference ln p_max=25
  energy 0.541286, Dirac 0.596371 mc2
  cutoff error ln p=10: 9.10e-05, 20: 2.35e-08 mc2
Z=120: g=0.875682, s=0.22768, reference ln p_max=44
  energy 0.352481, Dirac 0.482888 mc2
  cutoff error ln p=10: 3.86e-03, 20: 4.06e-05 mc2
Z=124: g=0.904872, s=0.04493, reference ln p_max=223
  energy 0.156729, Dirac 0.425684 mc2
  cutoff error ln p=10: 6.40e-02, 20: 1.91e-02 mc2
Z=120 change from h=0.2 to 0.1 = 1.1e-07 mc2
Z=80 2s = 0.9507541, 2p1/2 = 0.9514310 mc2
Z=80 Dirac n=2, j=1/2 = 0.9518156 mc2
g=0.99 g_c: s root 0.125061, from cutoffs 0.125062
g=g_c, ln p_max=40: energy 0.1347067 mc2
g=g_c, ln p_max=80: energy 0.1209715 mc2
g=g_c, ln p_max=120: energy 0.1163684 mc2
g=g_c, ln p_max=160: energy 0.1140627 mc2
fit to first three: C=1.11225 mc2, delta=0.3252
forecast for ln p_max=160 = 0.1140621 mc2
critical energy, extrapolated = 0.10712 mc2
critical binding energy = 456.3 keV
kappa = 0.636468; slope dc/du = -0.016458 (mc2)^(1/2)
dE/dln p_max: energies -1.72431e-04, flux -1.72405e-04 mc2
g=1.2 g_c: lowest energy at ln p_max=20: -2.1289e+06 mc2
g=1.2 g_c: lowest energy at ln p_max=21: -5.7869e+06 mc2
growth factor = 2.718281; e = 2.718282
success
```
